\section*{Effective Diffusion of Small pH Disturbances in Fast Mobile Buffers, part 1}

(Sections cited here and not found follow in the second part.)

\section{The diffusion law for pH}

\subsection{Definitions and conventions}

The system is a dilute aqueous solution at one temperature. Activities are replaced by concentrations, and equilibrium constants refer to the working ionic strength. Write $h=[\mathrm{H^+}]$ and $w=[\mathrm{OH^-}]$, both in mol/L (M), and let $p=-\log_{10}(h/1\,\mathrm{M})$ be the pH. Buffer pair $i$ has an acid form of concentration $a_i=[\mathrm{HA}_i]$ and a base form of concentration $q_i=[\mathrm{A}_i]$. Its total is $C_i=a_i+q_i$, and its acid constant is $K_i$. The charges of the two forms differ by one but are otherwise arbitrary.

At equilibrium $hq_i=K_ia_i$ and $hw=K_w$. Substituting $q_i=C_i-a_i$ gives $a_i(h+K_i)=hC_i$, so
\begin{equation}
a_i=C_i\theta_i,\qquad q_i=C_i(1-\theta_i),\qquad
\theta_i=\frac{h}{h+K_i},\qquad w=\frac{K_w}{h}.
\label{eq:equil}
\end{equation}

Free $\mathrm{H^+}$, free $\mathrm{OH^-}$ and the buffer pairs are called proton carriers. Hydroxide is included because its arrival is equivalent to the removal of a proton. The index $j$ runs over all carriers, the index $i$ over buffer pairs. Diffusivities $D_j$ are constants.

The assumptions are these.

(a) Proton exchange is so fast that \eqref{eq:equil} holds at each point and time.

(b) The two forms of a pair have the same diffusivity $D_i$. A carrier fixed to a solid or a gel has $D_i=0$.

(c) Each total $C_i$ is uniform at the start. At a boundary, each mobile pair either has no flux or meets a bath with the same $C_i$.

(d) There is no flow, and electromigration is neglected.

For mobile pairs, assumptions (b) and (c) are in general needed for a closed equation in pH alone. A fixed carrier with a non-uniform total would leave the equation closed, but would make the capacity depend on position as well as on pH. Fast exchange and mobility of the buffer do not suffice, as the second half shows.

\subsection{Lemma 1: what the reactions conserve}

Define the proton excess
\begin{equation}
T=h-w+\sum_i a_i .
\label{eq:T}
\end{equation}
Under (b) and (d),
\begin{equation}
\frac{\partial T}{\partial t}=\nabla^2\Big(D_Hh-D_{OH}w+\sum_iD_ia_i\Big),
\qquad
\frac{\partial C_i}{\partial t}=D_i\nabla^2C_i .
\label{eq:cons}
\end{equation}

\textit{Proof.} Let $R_i$ be the net rate of $\mathrm{H^+}+\mathrm{A}_i\to\mathrm{HA}_i$, and $R_w$ the net rate of $\mathrm{H^+}+\mathrm{OH^-}\to\mathrm{H_2O}$. Fick's law and the stoichiometry give
\begin{align}
\partial_t h&=D_H\nabla^2h-\sum_iR_i-R_w, &
\partial_t w&=D_{OH}\nabla^2w-R_w, \label{eq:s1}\\
\partial_t a_i&=D_i\nabla^2a_i+R_i, &
\partial_t q_i&=D_i\nabla^2q_i-R_i. \label{eq:s2}
\end{align}
In $\partial_th-\partial_tw+\sum_i\partial_ta_i$ the reaction terms are $-\sum_iR_i-R_w+R_w+\sum_iR_i=0$. This leaves the first equation of \eqref{eq:cons}. Adding the two equations in \eqref{eq:s2} cancels $R_i$ and leaves the second. A direct transfer $\mathrm{HA}_i+\mathrm{A}_k\to\mathrm{A}_i+\mathrm{HA}_k$ lowers $a_i$ and raises $a_k$ by the same amount, so it changes neither $T$ nor any $C_i$. $\square$

A uniform $C_i$ satisfies its diffusion equation and the boundary conditions in (c), so it stays uniform. For a fixed carrier $\partial_tC_i=0$ at each point. From here on each $C_i$ is a constant, and by \eqref{eq:equil} the proton excess is a function of pH alone.

\subsection{Lemma 2: capacities}

The proton excess satisfies
\begin{equation}
\frac{dT}{dp}=-\beta,\qquad \beta=\sum_j\beta_j,\qquad \beta_j=\ln(10)\,b_j,
\label{eq:beta}
\end{equation}
with
\begin{equation}
b_H=h,\qquad b_{OH}=w,\qquad b_i=C_i\theta_i(1-\theta_i).
\label{eq:b}
\end{equation}

\textit{Proof.} From $h=10^{-p}$ M follows $dh/dp=-\ln(10)\,h$. Since $w=K_w/h$,
\begin{equation}
\frac{dw}{dp}=-\frac{K_w}{h^2}\frac{dh}{dp}=+\ln(10)\,w .
\end{equation}
For a buffer pair,
\begin{equation}
\frac{d\theta_i}{dh}=\frac{(h+K_i)-h}{(h+K_i)^2}=\frac{K_i}{(h+K_i)^2},
\end{equation}
and therefore
\begin{equation}
\frac{da_i}{dp}=-\ln(10)\,C_i\frac{h}{h+K_i}\frac{K_i}{h+K_i}
=-\ln(10)\,C_i\theta_i(1-\theta_i).
\end{equation}
Inserting these derivatives in $dT/dp=dh/dp-dw/dp+\sum_ida_i/dp$ gives \eqref{eq:beta}. The minus sign of hydroxide in $T$ and the plus sign of $dw/dp$ combine, so hydroxide adds a positive capacity. $\square$

A small amount of strong base per volume lowers $T$ by that amount. Thus $\beta$ is the usual buffer capacity: strong base per volume and per unit rise of pH. The factor $\theta_i(1-\theta_i)$ is largest, namely $1/4$, at $h=K_i$. As a test, the slope of the function $T(p)$ was taken by finite differences at pH 4, 7 and 10 for the mixture used below. It agreed with \eqref{eq:beta} to within one part in $10^5$.

\subsection{Theorem}

Under assumptions (a) to (d) the pH obeys
\begin{equation}
\beta(p)\,\frac{\partial p}{\partial t}=\nabla\cdot\big[\sigma(p)\nabla p\big],
\qquad \sigma=\sum_j\beta_jD_j .
\label{eq:nonlin}
\end{equation}
A small disturbance $p_1$ about a uniform pH $p_0$ obeys, to first order,
\begin{equation}
\frac{\partial p_1}{\partial t}=D_{\mathrm{eff}}\nabla^2p_1,\qquad
D_{\mathrm{eff}}=\frac{\sum_j\beta_jD_j}{\sum_j\beta_j},
\label{eq:main}
\end{equation}
with the capacities evaluated at $p_0$.

\textit{Proof.} The chain rule and Lemma 2 give $\partial_tT=-\beta\,\partial_tp$. The same derivatives convert the gradients:
\begin{equation}
\nabla h=-\beta_H\nabla p,\qquad -\nabla w=-\beta_{OH}\nabla p,\qquad
\nabla a_i=-\beta_i\nabla p .
\end{equation}
Hence
\begin{equation}
\nabla\Big(D_Hh-D_{OH}w+\sum_iD_ia_i\Big)=-\sum_j\beta_jD_j\nabla p=-\sigma\nabla p .
\end{equation}
Taking the divergence and using \eqref{eq:cons} gives $-\beta\,\partial_tp=-\nabla\cdot(\sigma\nabla p)$, which is \eqref{eq:nonlin}.

Now set $p=p_0+\varepsilon p_1$. Because $p_0$ is uniform and constant, both $\partial_tp$ and $\nabla p$ are already of order $\varepsilon$. The changes of $\beta$ and $\sigma$ with pH therefore enter at order $\varepsilon^2$. The terms of order $\varepsilon$ are $\beta(p_0)\,\partial_tp_1=\sigma(p_0)\nabla^2p_1$. Division by $\beta(p_0)$ gives \eqref{eq:main}. $\square$

\subsection{Meaning of the weights}

An excess $\delta T$ changes the pH by $\delta p=-\delta T/\beta$. Carrier $j$ then holds the part $-\beta_j\delta p=(\beta_j/\beta)\,\delta T$. The weight in \eqref{eq:main} is therefore the fraction of the disturbance held by carrier $j$. A carrier can be abundant and still have little weight: a buffer far from its $\mathrm{p}K_a$ is almost wholly in one form and takes up few protons.

To first order $\delta T=-\beta(p_0)p_1$ obeys the same equation as $p_1$. If strong acid of amount $N$ per area is released on a plane in an unbounded solution, then once the disturbance is small everywhere
\begin{equation}
\delta T(x,t)=\frac{N}{\sqrt{4\pi D_{\mathrm{eff}}t}}
\exp\!\Big(-\frac{x^2}{4D_{\mathrm{eff}}t}\Big),\qquad
p_1=-\frac{\delta T}{\beta}.
\end{equation}
This form neglects the effect of the early stage, in which the disturbance is large. Capacity thus acts twice: it divides the height of the pH signal, and it sets the weights that determine the rate of spreading.

\subsection{Limiting cases}

\textit{Unbuffered water.} With no buffer, and with enough inert salt to keep the electric field weak,
\begin{equation}
D_{\mathrm{eff}}=\frac{hD_H+wD_{OH}}{h+w}.
\end{equation}
At $h=w$ this is the plain mean of the two diffusivities. In strong acid it tends to $D_H$, in strong base to $D_{OH}$.

\textit{One dominant mobile buffer.} If $\beta_i$ far exceeds the other capacities, and $\beta_iD_i$ far exceeds the other terms of $\sigma$, then $D_{\mathrm{eff}}\to D_i$. With respect to free protons, which diffuse much faster than the buffer, the second condition is the stricter one; with respect to fixed carriers it is the first.

\textit{Fixed carriers.} Let the mobile carriers have total capacity $\beta_m$ and mean diffusivity $D_m$, and the fixed ones capacity $\beta_f$. Then $\sigma=\beta_mD_m$ and
\begin{equation}
D_{\mathrm{eff}}=\frac{D_m}{1+\beta_f/\beta_m}.
\label{eq:fixed}
\end{equation}
Fixed carriers store protons without transporting them. They slow a transient, but in a steady state the left side of \eqref{eq:nonlin} vanishes, and $\sigma$ does not contain them.

\textit{Adding a carrier.} If carrier $n$ is added at fixed pH to a mixture of capacity $\beta$ and effective diffusivity $D$, the new value $D'$ satisfies
\begin{equation}
D'-D=\frac{\beta D+\beta_nD_n}{\beta+\beta_n}-D=\frac{\beta_n(D_n-D)}{\beta+\beta_n}.
\label{eq:add}
\end{equation}
The added carrier pulls the mean towards its own diffusivity. A mobile buffer therefore slows pH diffusion in pure water, but speeds it in a medium where fixed groups have lowered $D$ below the buffer's own diffusivity.

\subsection{How small is small}

Let $u=\delta\ln h=-\ln(10)\,\delta p$. Since $d\theta_i/du=\theta_i(1-\theta_i)$,
\begin{equation}
\frac{d\ln b_i}{du}=(1-\theta_i)-\theta_i=1-2\theta_i,\qquad
\frac{d\ln b_H}{du}=1,\qquad \frac{d\ln b_{OH}}{du}=-1 .
\end{equation}
None of these exceeds one in magnitude. Each $b_j$, and hence $\beta$ and $\sigma$, changes over the disturbance by a factor between $e^{-|u|}$ and $e^{|u|}$. For $|\delta p|=0.01$ one has $|u|=0.023$, so the coefficients vary by at most about 2.3\,\%. For $|\delta p|=1$ the bound is a factor of ten, and the linear law has to be checked against \eqref{eq:nonlin}.

\subsection{A buffered film}

Consider the hydrogel film of an optical pH sensor, with rough parameters chosen for illustration. The many digits below serve only to make the arithmetic checkable; they are not a prediction of that accuracy for a real film. It has thickness $L=100\ \mu$m, is sealed at $x=0$ and meets a bath of pH 7 at $x=L$. It contains 10 mM phosphate ($\mathrm{p}K_a=6.8$), 5 mM fixed indicator groups ($\mathrm{p}K_a=7.2$) and 100 mM NaCl. The diffusivities of $\mathrm{H^+}$, $\mathrm{OH^-}$ and phosphate are 9300, 5300 and 860 $\mu$m$^2$/s, and $K_w=10^{-14}$ M$^2$.

For phosphate $\theta=0.3869$, so
\begin{equation}
\beta_{\mathrm{phos}}=2.3026\times10\times0.3869\times0.6131
=5.462\ \text{mM per pH unit}.
\end{equation}
The indicator's $\mathrm{p}K_a$ lies as far above pH 7 as that of phosphate lies below it. Its factor $\theta(1-\theta)$ is thus the same, and half the concentration gives half the capacity, 2.731 mM per pH unit. Free $\mathrm{H^+}$ and $\mathrm{OH^-}$ contribute 0.00023 mM each. The total is $\beta=8.193$ mM per pH unit, and $\sigma=4700.5$ mM\,$\mu$m$^2$/s per pH unit. Hence
\begin{equation}
D_{\mathrm{eff}}=\frac{4700.5}{8.193}=573.7\ \mu\mathrm{m^2/s}
=5.74\times10^{-6}\ \mathrm{cm^2/s}.
\end{equation}
Free $\mathrm{H^+}$ and $\mathrm{OH^-}$ carry 0.072\,\% of the flux: their high diffusivities do not make up for their small capacities.

The sealed face requires $\partial_xp_1=0$ at $x=0$, and the bath requires $p_1=0$ at $x=L$. The functions $\cos(kx)\,e^{-k^2D_{\mathrm{eff}}t}$ satisfy \eqref{eq:main} and the first condition. The second gives $\cos kL=0$. The smallest root is $k=\pi/(2L)$, so the slowest decay time is
\begin{equation}
\tau=\frac{1}{k^2D_{\mathrm{eff}}}=\frac{4L^2}{\pi^2D_{\mathrm{eff}}}
=\frac{4\times10^4}{9.870\times573.7}\ \mathrm{s}=7.06\ \mathrm{s}.
\label{eq:tau}
\end{equation}
At the same pH and thickness, removing the indicator gives $D_{\mathrm{eff}}=860.5\ \mu$m$^2$/s and $\tau=4.71$ s. Removing both buffers gives 7300 $\mu$m$^2$/s and 0.555 s.

The decay law was tested on a grid of 40 cells. The species were moved by their own gradients, and the pH was recovered from the local $T$. A cosine disturbance of 0.001 pH units at the sealed wall fell in time $\tau$ to 0.3680 of its initial value, against $e^{-1}=0.3679$; agreement within 0.2\,\% was required. Starts of $+1$ and $-1$ pH unit left 0.3208 and 0.2862. These fractions are 13\,\% and 22\,\% below $e^{-1}$, so at $t=\tau$ the linear law overstates what remains of these two large disturbances. The sign of the error depends on time: at pH 8 the local ratio $\sigma/\beta$ is only 422 $\mu$m$^2$/s, so the $+1$ start at first decays more slowly than the linear law predicts, and at $t=0.1\tau$ its remainder lies 1.4\,\% above the linear value.

\section{Conditions of validity and the sensor film}

\subsection{Symbols and results carried over}

The acid and base forms of pair $i$ have concentrations $a_i=C_i\theta_i$ and $q_i=C_i(1-\theta_i)$, where $\theta_i=h/(h+K_i)$; $h$ and $w$ are the concentrations of $\mathrm{H^+}$ and $\mathrm{OH^-}$. The proton excess is $T=h-w+\sum_ia_i$. The capacities are $\beta_j=\ln(10)\,b_j$ with $b_H=h$, $b_{OH}=w$ and $b_i=C_i\theta_i(1-\theta_i)$. Put $B=\sum_jb_j$. For fast exchange, one diffusivity per pair, uniform totals and no electromigration, a small disturbance $u=\delta\ln h=-\ln(10)\,\delta p$ diffuses with $D_{\mathrm{eff}}=\sum_jb_jD_j/B$; the factor $\ln10$ cancels. The example is a film of thickness $L=100\ \mu$m at pH 7, with $D_{\mathrm{eff}}=573.7\ \mu$m$^2$/s, slowest wave number $k=\pi/(2L)$ and decay time $\tau=7.06$ s.

For fast exchange, one diffusivity per pair, uniform totals and no electromigration, a small pH disturbance diffuses with the capacity-weighted mean $D_{\mathrm{eff}}$, which gives the example film a decay time of 7.06 s. It remains to find how finite reaction rates, unequal diffusivities within a pair and the electric field change this result, and how a stagnant layer, the polymer and the buffer content of the sample affect the film.

Numbers in the example were calculated in double precision.
